# Compound layer growth with reaction resistance at both interfaces

## The failure of the purely parabolic law

When two solids A and B are joined and react, a layer of compound forms between them. If diffusion through the layer is the sole obstacle, the growth rate is inversely proportional to the thickness $L$, and $L^2$ rises in proportion to time. This law predicts an infinite rate at $L=0$. It also overestimates the thickness if the transfer of atoms across the two interfaces takes appreciable time. In the example below it gives 60 nm after one hour, where the law with finite interface rates gives 34 nm. The error lies in assuming local equilibrium at both interfaces while a flux passes through them.

## Geometry and atom balance

The compound is $A_mB$, and only A moves through it. The B atoms of the compound form a lattice at rest, which serves as the frame of reference. A enters the compound at $x=0$. It crosses to $x=L(t)$, where it reacts with B and forms new compound. The layer is planar, A and B are in ample supply, no other compound grows, and no A dissolves in B. Stress is neglected.

Let $c(x,t)$ be the number of A atoms per volume of compound, with $c_1=c(0,t)$ and $c_2=c(L,t)$. The compound has a narrow range of composition. In equilibrium with B its concentration of A is $N$; in equilibrium with A it is $N+\Delta c$. The small parameter is

$$\varepsilon=\frac{\Delta c}{N}\ll 1. \tag{1}$$

Let $j$ be the flux of A in the direction of increasing $x$. In a time $dt$ the reaction adds a strip of compound of thickness $dL$, which holds $c_2\,dL$ atoms of A per area. Since B contained no A, all of these atoms arrived through the layer:

$$j(L)=c_2\frac{dL}{dt}. \tag{2}$$

Here $dL$ is the thickness of compound formed, not that of B consumed, so (2) needs no assumption about the volume change of the reaction. The equations hold in any consistent units, atomic units included.

## The two interface laws

At $x=0$ atoms pass from A into the compound and back. At fixed temperature the state of A is fixed, so the inward rate per area is a constant $F$. The return rate is taken to be of first order, $k_1c_1$. The net flux $F-k_1c_1$ must vanish in equilibrium, where $c_1=N+\Delta c$. Hence $F=k_1(N+\Delta c)$, and

$$j(0)=k_1\,(N+\Delta c-c_1). \tag{3}$$

At $x=L$ the reaction consumes A at the rate $k_2c_2$, and decomposition of the compound returns it at a constant rate. The two cancel when $c_2=N$, so the constant is $k_2N$ and

$$j(L)=k_2\,(c_2-N). \tag{4}$$

Both coefficients have the dimension of a velocity. Both refer to the number of A atoms per volume of compound, which matters when they are combined. Suppose a B-side coefficient $k'$ were instead defined by $j=k'(c'-c'_{eq})$, where $c'=s\,c_2$ is the number of A atoms per B atom in the compound at the interface, $s$ is the volume of compound per B atom, and $c'_{eq}=sN$. Then $j=k's(c_2-N)$, and the coefficient to be used here is $k_2=sk'$.

## Adding the resistances

Inside the layer $j=-D\,\partial c/\partial x$, with a constant chemical diffusivity $D$. Assume for now that the layer stores A so slowly that the flux is the same at every $x$. The concentration then falls linearly, and

$$j=\frac{D}{L}(c_1-c_2). \tag{5}$$

Solve (3), (5) and (4) for the concentration drop that each process requires:

$$N+\Delta c-c_1=\frac{j}{k_1},\qquad c_1-c_2=\frac{jL}{D},\qquad c_2-N=\frac{j}{k_2}. \tag{6}$$

On adding the three equations, $c_1$, $c_2$ and $N$ cancel on the left. What remains is

$$\Delta c=j\left(\frac1{k_1}+\frac LD+\frac1{k_2}\right)\equiv jR(L),\qquad j=\frac{\Delta c}{R(L)}. \tag{7}$$

The inverse interface coefficients add to the diffusion resistance $L/D$ because the same flux passes through three linear processes in series. The smallest coefficient contributes the largest interface resistance. If $k_2\ll k_1$, the A side may be ignored, whatever the value of $k_1$.

A discrete picture gives the same sum. Let A hop along planes a distance $a$ apart with rate $\Gamma$ in each direction. The flux between neighbouring planes is $\Gamma a(c_i-c_{i+1})=(D/a)(c_i-c_{i+1})$, where $D=\Gamma a^2$, so each hop has the resistance $a/D$. With $n$ planes there are $n-1$ such hops, which contribute $(n-1)a/D=L/D$. An end plane that exchanges atoms at the rate $g$ contributes $1/(ga)$, so its interface coefficient is $k=ga$.

The interface concentrations follow from (6) and (7). With the scaled concentration $u=(c-N)/\Delta c$,

$$u_1=1-\frac{1}{k_1R},\qquad u_2=\frac{1}{k_2R}. \tag{8}$$

As $L\to\infty$, $R$ grows without limit, $u_1\to1$ and $u_2\to0$: both interfaces approach equilibrium. For a thin layer $R\approx1/k_1+1/k_2$. Then $u_1\approx u_2$, and the layer is nearly uniform at a composition set by the ratio of the two coefficients.

## The growth law

By (8), $c_2=N(1+\varepsilon u_2)$ with $0<u_2<1$. Replacing $c_2$ by $N$ in (2) therefore makes a relative error smaller than $\varepsilon$. Equations (2) and (7) then give

$$\frac{dL}{dt}=\frac{\varepsilon}{1/k_1+1/k_2+L/D}. \tag{9}$$

Define

$$L^*=D\left(\frac1{k_1}+\frac1{k_2}\right),\qquad K=2\varepsilon D. \tag{10}$$

The denominator of (9) is $(L^*+L)/D$. Multiplying (9) by $2(L^*+L)\,dt$ gives $2(L+L^*)\,dL=K\,dt$. Integration from thickness $L_0$ at $t=0$ yields

$$L^2-L_0^2+2L^*(L-L_0)=Kt. \tag{11}$$

Adding $(L_0+L^*)^2-L^{*2}=L_0^2+2L^*L_0$ to both sides, and then $L^{*2}$, completes the square: $(L+L^*)^2=(L_0+L^*)^2+Kt$. Since $L+L^*$ is positive, the positive root applies:

$$L=-L^*+\sqrt{(L_0+L^*)^2+Kt}. \tag{12}$$

For $L_0=0$, equation (11) can be read as a sum of times:

$$t=\frac{L^2}{K}+\frac{2L^*}{K}L=\frac{L^2}{2\varepsilon D}+\frac{L}{\varepsilon}\left(\frac1{k_1}+\frac1{k_2}\right). \tag{13}$$

The first term is the time needed if the interfaces were infinitely fast; the second is the time needed if diffusion were. Resistances add at a given thickness, and so the times to reach that thickness add. The thicknesses reached in a given time do not.

## Thin and thick layers

With $L_0=0$ and $Kt\ll L^{*2}$, expand the root in (12):

$$L=L^*\left(\sqrt{1+\frac{Kt}{L^{*2}}}-1\right)\approx\frac{Kt}{2L^*}=\frac{\varepsilon t}{1/k_1+1/k_2}. \tag{14}$$

Growth starts at a finite rate and is linear in time; the diffusivity has dropped out. In the opposite limit, $Kt\gg L^{*2}$,

$$L\approx\sqrt{Kt}-L^*+\frac{L^{*2}}{2\sqrt{Kt}}. \tag{15}$$

The growth becomes parabolic, but the thickness stays behind $\sqrt{Kt}$ by an amount that tends to $L^*$. The time lost at the interfaces leaves a lasting deficit, which becomes small relative to $L$.

The passage between the limits is described by the local exponent $p=d\ln L/d\ln t$. From $2(L+L^*)\,dL=K\,dt$ and $Kt=L(L+2L^*)$,

$$p=\frac{t}{L}\frac{dL}{dt}=\frac{Kt}{2L(L+L^*)}=\frac{L+2L^*}{2(L+L^*)}. \tag{16}$$

It falls from 1 to 1/2 and equals 3/4 at $L=L^*$. Subtracting 1/2 leaves $p-\tfrac12=L^*/[2(L+L^*)]$, so $p$ comes within 0.05 of one half when $L$ reaches $9L^*$. The crossover is broad, and an exponent between 1/2 and 1 fitted over a limited range of times need not signal a separate mechanism.

## What thickness data can determine

Divide (13) by $L$:

$$\frac tL=\frac{L}{K}+\frac{2L^*}{K},\qquad \frac{2L^*}{K}=\frac1\varepsilon\left(\frac1{k_1}+\frac1{k_2}\right). \tag{17}$$

A plot of $t/L$ against $L$ is a straight line. Its slope gives $K$, and half the ratio of intercept to slope gives $L^*$. To obtain $D$ and the sum $1/k_1+1/k_2$ separately from these, $\varepsilon$ must be known. Within the quasi-steady law the individual coefficients cannot be found from thickness at all, because only the sum of their inverses enters (9). Exchanging $k_1$ and $k_2$, for instance, leaves the growth unchanged. The interface concentrations (8) do change, and a measurement of composition could in principle tell the two interfaces apart.

If a layer $L_0$ was present at the start, (11) becomes $L^2+2L^*L=K(t+t_0)$ with $t_0=(L_0^2+2L^*L_0)/K$. Equation (17) then acquires the extra term $-t_0/L$, which bends the plot downward at small $L$.

## How good is the quasi-steady approximation?

The flux was taken as uniform, although a growing layer stores some A. Integrating $\partial c/\partial t=-\partial j/\partial x$ over the layer gives

$$j(0)-j(L)=\int_0^L\frac{\partial c}{\partial t}\,dx=\frac{d}{dt}\int_0^L c\,dx-c_2\frac{dL}{dt}.$$

With $\bar u$ the mean of $u$ over the layer, the integral of $c$ is $NL+\Delta c\,\bar uL$, while $c_2=N+\Delta c\,u_2$. The terms in $N$ cancel. Dividing by $j(L)\approx N\,dL/dt$ leaves

$$\frac{j(0)-j(L)}{j(L)}\approx\varepsilon\left(\bar u-u_2+\frac{d\bar u}{d\ln L}\right). \tag{18}$$

For the linear profile $\bar u-u_2=(u_1-u_2)/2$, which is at most 1/2. From (8), $\bar u=\tfrac12+(1/k_2-1/k_1)/(2R)$, and therefore

$$\frac{d\bar u}{d\ln L}=-\frac{(1/k_2-1/k_1)(L/D)}{2R^2}.$$

The two factors in the numerator have magnitudes whose sum does not exceed $R$, so their product is at most $R^2/4$ and the derivative at most 1/8 in magnitude. Storage is thus a correction of order $\varepsilon$, at every thickness.

For infinitely fast interfaces the moving-boundary problem can be solved without this approximation. Set $L=2\lambda\sqrt{Dt}$ and $u=1-\mathrm{erf}(x/2\sqrt{Dt})/\mathrm{erf}\,\lambda$. This solves the diffusion equation with $u_1=1$ and $u_2=0$. The flux at $x=L$ is $\Delta c\sqrt{D/\pi t}\;e^{-\lambda^2}/\mathrm{erf}\,\lambda$, and (2) requires it to equal $N\lambda\sqrt{D/t}$. Hence

$$\sqrt\pi\,\lambda\,e^{\lambda^2}\,\mathrm{erf}\,\lambda=\varepsilon. \tag{19}$$

For small $\lambda$, $\mathrm{erf}\,\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\approx1+\lambda^2$. The left side becomes $2\lambda^2(1+2\lambda^2/3)$, and so $\lambda^2\approx(\varepsilon/2)(1-\varepsilon/3)$. The parabolic constant is

$$\frac{L^2}{t}=4\lambda^2D\approx2\varepsilon D\left(1-\frac\varepsilon3\right). \tag{20}$$

At $\varepsilon=0.01$ the root of (19) gives 0.99668 times the quasi-steady $K$, in agreement with (20).

## Example: an aluminium–titanium joint

When aluminium is bonded to titanium and heated, the compound Al$_3$Ti forms at the contact. Aluminium is taken as the only mobile species, so the model has A = Al, B = Ti and $m=3$. At 700 K take the round parameters $D=50$ nm²/s, $\varepsilon=0.01$, $k_1=5$ nm/s and $k_2=2$ nm/s. From (10),

$$\frac1{k_1}+\frac1{k_2}=0.200+0.500=0.700\ \text{s/nm},$$

$$L^*=50\times0.700=35\ \text{nm},\qquad K=2\times0.01\times50=1.0\ \text{nm}^2/\text{s}.$$

After one hour, starting from $L_0=0$,

$$L=-35+\sqrt{35^2+3600}=34.5\ \text{nm}\quad(345\ \text{angstrom}).$$

This is close to $L^*$, and the exponent is accordingly 0.75. At 60 s the layer is 0.85 nm thick with exponent 0.99; a continuum description is doubtful at that thickness. At 36 000 s it is 158 nm thick, and the exponent is still 0.59.

The diffusion resistance at one hour is $34.46/50=0.689$ s/nm, and the total is 1.389 s/nm. Diffusion takes 50 % of the concentration drop, the titanium side 36 % and the aluminium side 14 %. The growth rate has fallen from its initial $0.01/0.700=0.0143$ nm/s to $0.01/1.389=0.0072$ nm/s. By (13) the hour divides into $34.46^2/1.0\approx1190$ s due to diffusion and $70\times34.46\approx2410$ s due to the interfaces. The interfaces account for two thirds of the elapsed time, though for only half of the present resistance, because they dominated while the layer was thin. Leaving them out gives 60 nm; leaving out diffusion gives 51 nm.

The full diffusion problem, with (2), (3) and (4) at its boundaries, was solved numerically from a starting layer of 0.01 nm. After one hour the thickness is 34.33 nm, against 34.47 nm from (12) with the same start, a deviation of −0.395 %. With $\varepsilon$ doubled and the time halved, (12) predicts the same thickness and the deviation is −0.787 %. The ratio 1.99 passes the test that the error be proportional to $\varepsilon$. Applying (17) to the numerical thicknesses at 600 s and 36 000 s returns 0.704 s/nm for the sum of inverse coefficients, whose true value is 0.700. Exchanging $k_1$ and $k_2$ changes the one-hour thickness by 0.15 %, an effect of order $\varepsilon$, while $u_1$ and $u_2$ move from 0.86 and 0.36 to 0.64 and 0.14.

## Where the law fails

Additivity rests on linear interface laws. Suppose that the reaction on the B side is of second order, $j/\Delta c=k_2u_2^2$. With $r=1/k_1+L/D$ for the rest of the path, $1-u_2=r\,k_2u_2^2$, and the apparent resistance of the interface is

$$\frac{u_2}{k_2u_2^2}=\frac1{k_2u_2}. \tag{21}$$

This depends on $r$ through $u_2$. At the one-hour thickness of the example it is 0.96 s/nm instead of $1/k_2=0.50$ s/nm. No fixed number can then be assigned to the interface.

A diffusivity that varies with composition has a subtler effect. A uniform flux obeys $jL=\int_{c_2}^{c_1}D\,dc$. With fast interfaces the integral covers the whole range $\Delta c$, and the mean of $D$ over that range suffices. With slow interfaces it covers the part between $c_2$ and $c_1$. In the example this is the window from $u=0.36$ to $0.86$, which lies towards the aluminium side. If $D$ varies exponentially by a factor of ten over the full range, with its mean and $L$ held fixed, the flux rises by 5 % when $D$ is larger at the aluminium side. It falls by 17 % when $D$ is smaller there.

## The model beside a real joint

The coefficients of the example are chosen, not measured, and $k_1$ and $k_2$ were picked so that interfaces and diffusion compete; the example does not show that a real joint is under mixed control. The thickness is also sensitive to the anneal temperature. If all rates share an activation energy of 1.8 eV, an anneal at 710 K gives 47 nm instead of 34 nm. Real layers are polycrystalline, and atoms may travel along grain boundaries that become fewer as grains coarsen. If $D$ falls as $1/L$ beyond 20 nm, the one-hour thickness drops to 33 nm. The effect grows with time, since the diffusion resistance then rises as $L^2$. A stress of 0.1 GPa does work of about 0.011 eV on one aluminium atomic volume, 0.18 of the thermal energy $k_BT$. Rate factors could shift by up to about a fifth if all of that work entered an exponent. The layer consumes roughly 27 nm of aluminium, so a thinner film would be exhausted within the hour. Oxide at the contact, other titanium aluminides and dissolution of aluminium into titanium are not sized here. Because those other aluminides lie between Al$_3$Ti and titanium in composition, the equilibrium that defines $N$ is a metastable one, and the model applies only while they do not form.

For use at 400 K, a common activation energy of 1.8 eV multiplies $D$, $k_1$ and $k_2$ by $1.9\times10^{-10}$. With $\varepsilon$ held fixed, $L^*$ is unchanged and time is merely rescaled. Ten years then add about 0.001 nm to a fresh contact. If the interface barriers are 1.6 eV instead, $L^*$ shrinks from 35 nm to 2.9 nm and the added thickness is 0.01 nm. Both values are far below an atomic spacing and mean that the model predicts no noticeable growth. That conclusion depends on the assumed barriers: a faster path with a lower activation energy, such as grain boundaries might offer, would have to be assessed separately. The numerical output lists the values used here.

## Table of computed values

```
Anneal temperature: 700 K
Diffusivity D: 50 nm^2/s; eps: 0.01
Coefficients k1, k2: 5, 2 nm/s
1/k1, 1/k2: 0.200, 0.500 s/nm
Sum of inverse coefficients: 0.700 s/nm
Parabolic constant K: 1.000 nm^2/s
Crossover thickness L*: 35.00 nm
Initial growth rate: 0.01429 nm/s
t = 60 s: L = 0.85 nm, exponent 0.988
t = 600 s: L = 7.72 nm, exponent 0.910
t = 3600 s: L = 34.46 nm, exponent 0.752
t = 36000 s: L = 157.94 nm, exponent 0.591
L after 1 h: 344.6 angstrom
Diffusion resistance L/D at 1 h: 0.689 s/nm
Total resistance at 1 h: 1.389 s/nm
Share of A interface: 14.4 %
Share of diffusion: 49.6 %
Share of B interface: 36.0 %
Scaled concentrations u1, u2 at 1 h: 0.856, 0.360
Growth rate at 1 h: 0.00720 nm/s
1 h, interfaces ignored: 60.00 nm
1 h, diffusion ignored: 51.43 nm
Checks with the full moving-boundary problem
Full thickness at 1 h: 34.331 nm
Formula, same start 0.01 nm: 34.467 nm
Deviation at eps = 0.01: -0.395 %
Deviation at eps = 0.02: -0.787 %
Ratio of deviations: 1.992
Full u1, u2: 0.856, 0.360
Exponent from full solution: 0.753
Recovered 1/k1 + 1/k2: 0.704 s/nm
Thickness change, k1 and k2 swapped: 0.150 %
Swapped u1, u2: 0.639, 0.144
Exact/quasi-steady K, fast interfaces: 0.99668
Second-order law, apparent resistance: 0.962 s/nm
Neglected effects
Diffusion time L^2/D at 1 h: 23.8 s
Flux change, D tenfold higher at A side: 4.8 %
Flux change, D tenfold lower at A side: -17.0 %
1 h, D falling as 1/L past 20 nm: 32.77 nm
Common activation energy: 1.8 eV
1 h at 710 K: 46.89 nm
Thermal energy at 700 K: 0.0603 eV
Rough volumes, Al atom, Al3Ti unit: 0.017, 0.064 nm^3
Stress work per Al at 0.1 GPa: 0.0106 eV
Stress work / thermal energy: 0.18
Aluminium consumed in 1 h: 27 nm (rough)
Rate factor 400 K / 700 K: 1.91e-10
Ten years at 400 K: 8.6e-04 nm
Same, interface barriers 1.6 eV: 1.0e-02 nm
L* at 400 K, those barriers: 2.91 nm
```
